# Three-charge-state interface defects compared with two independent recombination levels: test program

```python
"""
Result under test: a defect with charge states +, 0, - recombines, per defect,
    U = (1 - f_minus)*r1 + (1 - f_plus)*r2,
so two independent Shockley-Read-Hall levels at full density, r1 + r2, exceed U
by f_minus*r1 + f_plus*r2, which has the sign of n*p - ni^2.
Symbols: f_plus, f_zero, f_minus  fractions of defects in each charge state
         r1, r2   single-level rates of the transitions +/0 and 0/-
         cn, cp   electron and hole capture coefficients of the two transitions
         n1, p1   emission densities (pairs, one entry for each transition)
         n, p     local carrier densities; ni intrinsic density
The reference side knows only elementary capture and emission processes.
Lengths are in cm unless a name says otherwise.
"""
import random
from fractions import Fraction
import numpy as np
import mpmath
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def solve_chain(processes, size):
    """Steady populations and net electron and hole capture rates.
    A process is (start, end, rate, electrons captured, holes captured)."""
    scale = max(item[2] for item in processes)
    one = scale / scale
    zero = one - one
    m = [[zero] * (size + 1) for _ in range(size)]
    for i, j, rate, _, _ in processes:
        m[j][i] += rate / scale
        m[i][i] -= rate / scale
    m[-1] = [one] * (size + 1)          # populations sum to one
    for c in range(size):
        pivot = max(range(c, size), key=lambda row: abs(m[row][c]))
        m[c], m[pivot] = m[pivot], m[c]
        head = m[c][c]
        m[c] = [v / head for v in m[c]]
        for row in range(size):
            if row != c:
                factor = m[row][c]
                m[row] = [v - factor * w for v, w in zip(m[row], m[c])]
    pops = [row[-1] for row in m]
    electrons = sum(pops[i] * rate * e for i, _, rate, e, _ in processes)
    holes = sum(pops[i] * rate * h for i, _, rate, _, h in processes)
    return pops, electrons, holes


def link(low, high, k, par, n, p):
    """The four elementary processes of transition k."""
    cn, cp, n1, p1 = par
    return [(low, high, cn[k] * n, 1, 0), (high, low, cn[k] * n1[k], -1, 0),
            (high, low, cp[k] * p, 0, 1), (low, high, cp[k] * p1[k], 0, -1)]


def real_defect(par, n, p, pair=0):
    """Three states; pair is a direct two-electron capture coefficient."""
    processes = link(0, 1, 0, par, n, p) + link(1, 2, 1, par, n, p)
    if pair:
        n1 = par[2]
        processes += [(0, 2, pair * n * n, 2, 0),
                      (2, 0, pair * n1[0] * n1[1], -2, 0)]
    pops, electrons, holes = solve_chain(processes, 3)
    return holes, pops[0] - pops[2], pops, electrons


def split_defect(par, n, p):
    """Two independent levels: four configurations, index i + 2*j."""
    processes = []
    for other in (0, 1):
        processes += link(2 * other, 2 * other + 1, 0, par, n, p)
        processes += link(other, other + 2, 1, par, n, p)
    pops, electrons, holes = solve_chain(processes, 4)
    return holes, pops[0] - pops[3], pops, electrons


def up_down(par, n, p):
    cn, cp, n1, p1 = par
    up = [cn[k] * n + cp[k] * p1[k] for k in (0, 1)]
    down = [cp[k] * p + cn[k] * n1[k] for k in (0, 1)]
    return up, down


def level_rates(par, n, p):
    """Single-level Shockley-Read-Hall formula for each transition."""
    cn, cp, n1, p1 = par
    return [cn[k] * cp[k] * (n * p - n1[k] * p1[k])
            / (cn[k] * (n + n1[k]) + cp[k] * (p + p1[k])) for k in (0, 1)]


def over(par, n, p):
    return split_defect(par, n, p)[0] / real_defect(par, n, p)[0]


# Exact rational tests of the identity and of its sign, with ni = 1
random.seed(7)


def draw():
    return Fraction(random.randint(1, 60), random.randint(1, 60))


above = below = 0
for trial in range(300):
    n1 = (draw(), draw())
    par = ((draw(), draw()), (draw(), draw()), n1, (1 / n1[0], 1 / n1[1]))
    n = draw()
    p = 1 / n if trial % 10 == 0 else draw()
    true_rate, _, pops, electrons = real_defect(par, n, p)
    split_rate, _, _, split_electrons = split_defect(par, n, p)
    r1, r2 = level_rates(par, n, p)
    (a1, a2), (b1, b2) = up_down(par, n, p)
    total = b1 * b2 + a1 * b2 + a1 * a2
    cn, cp = par[0], par[1]
    drive = n * p - 1
    assert electrons == true_rate and split_electrons == split_rate
    assert pops == [b1 * b2 / total, a1 * b2 / total, a1 * a2 / total]
    assert true_rate == drive * (cn[0] * cp[0] * b2
                                 + cn[1] * cp[1] * a1) / total
    assert split_rate == r1 + r2
    excess = split_rate - true_rate
    assert excess == pops[2] * r1 + pops[0] * r2
    if drive > 0:
        assert excess > 0 and true_rate > 0
        above += 1
    elif drive < 0:
        assert excess < 0 and true_rate < 0
        below += 1
    else:
        assert excess == 0 and true_rate == 0
assert above > 50 and below > 50

# Factor-two bound without emission, attractive capture not the slower one
none = (Fraction(0), Fraction(0))
for trial in range(300):
    cn = tuple(sorted((draw(), draw()), reverse=True))
    cp = tuple(sorted((draw(), draw())))
    assert 1 < over((cn, cp, none, none), draw(), draw()) < 2
unit = Fraction(1)
equal_capture = ((unit, unit), (unit, unit), none, none)
near_two = over(equal_capture, Fraction(100), unit)
slow_exit = over(((unit, unit), (unit, Fraction(1, 100)), none, none),
                 unit, unit)
slower_exit = over(((unit, unit), (unit, Fraction(1, 10000)), none, none),
                   unit, unit)
assert slow_exit > 2 and slower_exit > 50 * slow_exit
symmetric = {}
for k in (1, 10, 100):
    big = Fraction(k)
    symmetric[k] = over(((big, unit), (unit, big), none, none), unit, unit)
    assert symmetric[k] == Fraction(k + 2, k + 1)

# A strong direct two-electron capture reverses the inequality
weak = ((Fraction(1, 10),) * 2, (unit, unit), none, none)
pair_true = real_defect(weak, unit, unit, pair=Fraction(100))[0]
pair_split = split_defect(weak, unit, unit)[0]
assert pair_true > pair_split

# Worked example: round parameters, rough regime of an annealed interface
q, kb, hbar = const.e, const.k, const.hbar
gap, level1, level2 = 1.12, 0.30, 0.85       # eV, levels above valence band
band_density, velocity = 3e19, 2e7           # cm^-3 (both bands), cm/s
attractive, neutral = 1e-14, 1e-15           # cm^2
density, doping, injected = 1e10, 1e15, 1e15
eps = 11.7 * const.epsilon_0 / 100           # F/cm
vt = kb * 300 / q


def parameters(temp):
    thermal = kb * temp / q
    nb = band_density * (temp / 300) ** 1.5
    v = velocity * (temp / 300) ** 0.5
    n1 = (0.5 * nb * np.exp((level1 - gap) / thermal),
          2.0 * nb * np.exp((level2 - gap) / thermal))
    p1 = (2.0 * nb * np.exp(-level1 / thermal),
          0.5 * nb * np.exp(-level2 / thermal))
    cn = (v * attractive, v * neutral)
    cp = (v * neutral, v * attractive)
    return cn, cp, n1, p1


par = parameters(300)
ni = band_density * np.exp(-gap / (2 * vt))
for mu in (0.30, 0.575, 0.85):               # equilibrium against Gibbs weights
    n_eq = band_density * np.exp((mu - gap) / vt)
    p_eq = band_density * np.exp(-mu / vt)
    weights = np.array([1.0, 2 * np.exp((mu - level1) / vt),
                        np.exp((2 * mu - level1 - level2) / vt)])
    found = np.array(real_defect(par, n_eq, p_eq)[2])
    assert np.allclose(found, weights / weights.sum(), rtol=0, atol=1e-9)


def carriers(extra):
    minority = ni**2 / doping
    return minority + extra, doping + extra


n, p = carriers(injected)
true_rate, _, pops, electrons = real_defect(par, n, p)
split_rate = split_defect(par, n, p)[0]
r1, r2 = level_rates(par, n, p)
up, down = up_down(par, n, p)
assert np.isclose(true_rate, electrons, rtol=1e-9)
assert np.isclose(split_rate - true_rate, pops[2] * r1 + pops[0] * r2,
                  rtol=1e-8)

# Band bending with flat quasi-Fermi levels; phi is potential over kT/q
screening = np.sqrt(eps * vt / (q * (n + p)))


def slope_squared(phi):
    """Square of d(phi)/dx, with x in screening lengths."""
    return 2 * (p * (np.exp(-phi) + phi - 1)
                + n * (np.exp(phi) - phi - 1)) / (n + p)


def poisson(x, y):
    return [y[1], (n * np.expm1(y[0]) - p * np.expm1(-y[0])) / (n + p)]


path = solve_ivp(poisson, (0, 9), [1e-4, 1e-4], rtol=1e-10, atol=1e-13)
assert np.isclose(path.y[1, -1]**2, slope_squared(path.y[0, -1]), rtol=1e-5)


def bent(model, fixed):
    """Potential, rate per defect, and field (V/cm) at the charged surface."""
    def sheet(phi):
        return (-np.sign(phi) * np.sqrt(max(slope_squared(phi), 0.0))
                * eps * vt / (q * screening))

    def balance(phi):
        charge = model(par, n * np.exp(phi), p * np.exp(-phi))[1]
        return sheet(phi) + density * charge + fixed
    phi = brentq(balance, -8, 8, xtol=1e-12)
    rate = model(par, n * np.exp(phi), p * np.exp(-phi))[0]
    return phi, rate, abs(sheet(phi)) * q / eps


fixed_charge = 1e11
bend_true, bend_split = bent(real_defect, 0), bent(split_defect, 0)
oxide_true = bent(real_defect, fixed_charge)
oxide_split = bent(split_defect, fixed_charge)
field = oxide_true[2]

# Coulomb barrier lowering, in volts, checked on the potential itself.
# The oxide charge's field lowers the barrier only for holes leaving negative
# defects; "boosted" is a hypothetical case that also raises electron capture
# by positive defects
lowering = np.sqrt(q * field / (np.pi * eps))
r = np.geomspace(1e-8, 1e-4, 200001)
assert np.isclose(np.min(q / (4 * np.pi * eps * r) + field * r), lowering,
                  rtol=1e-6)
boost = np.exp(lowering / vt)
boosted = ((par[0][0] * boost, par[0][1]), (par[1][0], par[1][1] * boost),
           par[2], par[3])

# Thermally assisted tunnelling through a triangular barrier, not the rounded
# Coulomb one: peak exponent over the tunnelling depth, not the summed gain
mass, kt, force = 0.19 * const.m_e, kb * 300, q * field * 100
tunnel = (hbar * force)**2 / (24 * mass * kt**3)
depth = np.linspace(0, 20 * tunnel, 400001)
gain = depth - 4 * np.sqrt(2 * mass) * (kt * depth)**1.5 / (3 * hbar * force)
assert np.isclose(gain.max(), tunnel, rtol=1e-6)

surface_n = n * np.exp(oxide_true[0])
fugacity = surface_n / band_density
fermi = float(mpmath.re(-mpmath.polylog(1.5, -fugacity)))
degeneracy = 1 - fermi / fugacity
velocity_true = density * true_rate / injected
velocity_split = density * split_rate / injected
diffusion = vt * 1000                        # mobility 1000 cm^2/Vs, rough
transport = velocity_true * screening / diffusion
critical = 10**brentq(lambda g: split_rate
                      - real_defect(par, n, p, pair=10**g)[0], -30, -15)
hot = over(parameters(400), n, p)

print(f"exact trials: np > ni^2: {above}, np < ni^2: {below}")
for k, value in symmetric.items():
    print(f"symmetric case K = {k}: split/true = {float(value):.4f}")
print(f"equal capture, n/p = 100: split/true = {float(near_two):.4f}")
print(f"slow exit b2 = 0.01: split/true = {float(slow_exit):.2f}")
print(f"slow exit b2 = 0.0001: split/true = {float(slower_exit):.1f}")
print(f"pair capture test: true {float(pair_true):.4f},"
      f" split {float(pair_split):.4f} (rate units)")
print(f"gap {gap} eV; levels {level1:.2f}, {level2:.2f} eV above Ev")
print(f"band densities Nc = Nv = {band_density:.1e} cm^-3")
print(f"thermal velocity {velocity:.1e} cm/s; kT/q {vt*1000:.2f} mV")
print(f"cross sections: attractive {attractive:.0e},"
      f" neutral {neutral:.0e} cm^2")
print(f"defects {density:.0e} cm^-2; doping {doping:.0e} cm^-3")
print(f"ni = {ni:.3e} cm^-3; n = {n:.3e}, p = {p:.3e} cm^-3")
print(f"n1, p1 of +/0: {par[2][0]:.3e}, {par[3][0]:.3e} cm^-3")
print(f"n2, p2 of 0/-: {par[2][1]:.3e}, {par[3][1]:.3e} cm^-3")
print(f"cn1, cn2 = {par[0][0]:.1e}, {par[0][1]:.1e} cm^3/s")
print(f"cp1, cp2 = {par[1][0]:.1e}, {par[1][1]:.1e} cm^3/s")
print(f"a1, b1 = {up[0]:.4e}, {down[0]:.4e} s^-1")
print(f"a2, b2 = {up[1]:.4e}, {down[1]:.4e} s^-1")
print(f"f+, f0, f- = {pops[0]:.4f}, {pops[1]:.4f}, {pops[2]:.4f}")
print(f"r1, r2 = {r1:.4e}, {r2:.4e} s^-1")
print(f"true rate per defect {true_rate:.4e} s^-1")
print(f"split rate per defect {split_rate:.4e} s^-1")
print(f"excess parts f- r1, f+ r2 = {pops[2]*r1:.3e}, {pops[0]*r2:.3e} s^-1")
print(f"true U = {density*true_rate:.3e} cm^-2 s^-1")
print(f"split U = {density*split_rate:.3e} cm^-2 s^-1")
print(f"S true {velocity_true:.1f} cm/s, split {velocity_split:.1f} cm/s")
print(f"split/true = {split_rate/true_rate:.4f}")
for extra in (1e12, 1e13, 1e14, 1e15, 1e16, 1e17):
    ne, pe = carriers(extra)
    s = density * real_defect(par, ne, pe)[0] / extra
    print(f"injection {extra:.0e} cm^-3: S true {s:.1f} cm/s,"
          f" split/true {over(par, ne, pe):.4f}")
print(f"screening length {screening*1e7:.1f} nm")
print(f"defect-charge bending: true {bend_true[0]*vt*1000:.2f} mV,"
      f" split {bend_split[0]*vt*1000:.2f} mV")
print(f"split/true, each self-consistent: {bend_split[1]/bend_true[1]:.4f}")
print(f"fixed oxide charge {fixed_charge:.0e} cm^-2:"
      f" bending {oxide_true[0]*vt*1000:.1f} mV")
print(f"its field {field/1e6:.4f} MV/cm; surface n {surface_n:.2e} cm^-3")
print(f"true rate change with oxide charge, unboosted capture: x{oxide_true[1]/true_rate:.3f}")
print(f"split/true with oxide charge, unboosted capture: {oxide_split[1]/oxide_true[1]:.4f}")
print(f"Coulomb barrier lowering {lowering*1000:.1f} meV,"
      f" capture boost x{boost:.2f}")
print(f"split/true if both attractive captures were boosted: {over(boosted, n, p):.4f}")
print(f"peak tunnelling exponent, triangular barrier, mass 0.19 m0: {tunnel:.2e}")
print(f"carrier degeneracy correction: {degeneracy:.2e}")
print(f"relative density drop by transport: {transport:.2e}")
print(f"split/true at 400 K, same n and p: {hot:.4f}")
print(f"pair coefficient cancelling the excess: {critical:.2e} cm^6/s")
print("no test failed")
```

It prints:

```
exact trials: np > ni^2: 142, np < ni^2: 127
symmetric case K = 1: split/true = 1.5000
symmetric case K = 10: split/true = 1.0909
symmetric case K = 100: split/true = 1.0099
equal capture, n/p = 100: split/true = 1.9804
slow exit b2 = 0.01: split/true = 26.00
slow exit b2 = 0.0001: split/true = 2501.0
pair capture test: true 0.9953, split 0.1818 (rate units)
gap 1.12 eV; levels 0.30, 0.85 eV above Ev
band densities Nc = Nv = 3.0e+19 cm^-3
thermal velocity 2.0e+07 cm/s; kT/q 25.85 mV
cross sections: attractive 1e-14, neutral 1e-15 cm^2
defects 1e+10 cm^-2; doping 1e+15 cm^-3
ni = 1.174e+10 cm^-3; n = 1.000e+15, p = 2.000e+15 cm^-3
n1, p1 of +/0: 2.516e+05, 5.475e+14 cm^-3
n2, p2 of 0/-: 1.747e+15, 7.884e+04 cm^-3
cn1, cn2 = 2.0e-07, 2.0e-08 cm^3/s
cp1, cp2 = 2.0e-08, 2.0e-07 cm^3/s
a1, b1 = 2.1095e+08, 4.0000e+07 s^-1
a2, b2 = 2.0000e+07, 4.3494e+08 s^-1
f+, f0, f- = 0.1535, 0.8093, 0.0372
r1, r2 = 3.1879e+07, 1.7585e+07 s^-1
true rate per defect 4.5579e+07 s^-1
split rate per defect 4.9463e+07 s^-1
excess parts f- r1, f+ r2 = 1.186e+06, 2.699e+06 s^-1
true U = 4.558e+17 cm^-2 s^-1
split U = 4.946e+17 cm^-2 s^-1
S true 455.8 cm/s, split 494.6 cm/s
split/true = 1.0852
injection 1e+12 cm^-3: S true 1345.4 cm/s, split/true 1.0813
injection 1e+13 cm^-3: S true 1284.9 cm/s, split/true 1.0811
injection 1e+14 cm^-3: S true 927.6 cm/s, split/true 1.0804
injection 1e+15 cm^-3: S true 455.8 cm/s, split/true 1.0852
injection 1e+16 cm^-3: S true 346.7 cm/s, split/true 1.0900
injection 1e+17 cm^-3: S true 334.7 cm/s, split/true 1.0908
screening length 74.6 nm
defect-charge bending: true 1.17 mV, split 1.16 mV
split/true, each self-consistent: 1.0851
fixed oxide charge 1e+11 cm^-2: bending 82.7 mV
its field 0.0141 MV/cm; surface n 2.45e+16 cm^-3
true rate change with oxide charge, unboosted capture: x0.328
split/true with oxide charge, unboosted capture: 1.0987
Coulomb barrier lowering 26.3 meV, capture boost x2.77
split/true if both attractive captures were boosted: 1.0340
peak tunnelling exponent, triangular barrier, mass 0.19 m0: 1.91e-03
carrier degeneracy correction: 2.88e-04
relative density drop by transport: 1.32e-04
split/true at 400 K, same n and p: 1.0353
pair coefficient cancelling the excess: 2.60e-23 cm^6/s
no test failed
```
